\section*{Problem: transient diffusion of a boron extension}

A boron implant of dose $Q=1\ \mathrm{nm^{-2}}$ forms a source-drain extension in silicon. In the plus-one model each implanted ion leaves $n=1$ excess silicon interstitial, and all of these start at the depth $R_p$. One wafer is annealed at $800\,^\circ$C, another at $1000\,^\circ$C, each at constant temperature and each until its excess interstitials are gone.

\begin{enumerate}
\item[(a)] Derive the extra dopant $Dt$ at the damage depth. (6 marks)
\item[(b)] Decide which anneal gives the larger extra $Dt$. (4 marks)
\item[(c)] Evaluate both, and compare the total $Dt$ when the hotter anneal lasts $60$~s. (4 marks)
\end{enumerate}

\textbf{Conventions.} Depth $x$ is counted from the surface into the silicon. $C_I$ is the interstitial concentration, $C_I^*$ its equilibrium value, $S=C_I/C_I^*$ the supersaturation and $D_I$ the interstitial diffusivity. The surface removes interstitials at the rate $k_s(C_I-C_I^*)$ per area, and $L_s=D_I/k_s$ is its recombination length. $D^*$ is the dopant diffusivity at equilibrium, and $f_I$ is the fraction of it carried by interstitials. The subscripts lo and hi denote the cooler and the hotter anneal. Two abbreviations are used:
\begin{equation}
M=D_I C_I^*,\qquad X=\int_0^\infty (S-1)\,dt .
\label{eq:defs}
\end{equation}
$X$, a time, is called the exposure. The extra $Dt$, written $A$, is the time integral of the dopant diffusivity minus $D^*$.

\textbf{Model parameters.} All of the following are assumed:
\begin{itemize}
\item $R_p=20$~nm, $L_s=10$~nm at both temperatures, and $f_I=0.95$;
\item $D^*_{\mathrm{hi}}=1.5\ \mathrm{nm^2/s}$, with activation energy $E_D=3.5$~eV;
\item $M_{\mathrm{hi}}=0.3\ \mathrm{nm^{-1}\,s^{-1}}$, with activation energy $E_M=4.9$~eV.
\end{itemize}
Both $D^*$ and $M$ follow Arrhenius laws. The absolute temperatures are $T_{\mathrm{lo}}=1073.15$~K and $T_{\mathrm{hi}}=1273.15$~K.

\section*{Attempt (WRONG: do not copy its conclusion)}

At the hotter temperature the interstitials cross the distance $R_p$ and then leave through the surface, so that
\begin{equation}
X_{\mathrm{hi}}=\frac{nQ(R_p+L_s)}{M_{\mathrm{hi}}}=100\ \mathrm{s},
\qquad
A_{\mathrm{hi}}=f_I D^*_{\mathrm{hi}}X_{\mathrm{hi}}=142\ \mathrm{nm^2}.
\end{equation}
Both anneals run to completion, and both dispose of the same $nQ$ interstitials. The exposure measures this supply, so it is the same in both:
\begin{equation}
X_{\mathrm{lo}}=X_{\mathrm{hi}}\qquad\text{(wrong)}.
\label{eq:fault}
\end{equation}
The dopant diffusivity then decides the comparison:
\begin{equation}
A_{\mathrm{lo}}=f_I D^*_{\mathrm{lo}}X_{\mathrm{hi}}=0.373\ \mathrm{nm^2}\qquad\text{(wrong)}.
\end{equation}
This is $0.262$ percent of the value at the hotter temperature. Conclusion of the attempt: a cooler anneal taken to completion gives less broadening. \textbf{This answer is wrong.}

\section*{The symptom}

Count the interstitials that leave during the attempt's cooler anneal. Let $N$ be their number per area. Between the damage and the surface there is no source. The mobile excess there is zero at the start and, since the attempt takes the anneal to completion, also at the end. Hence the time-integrated flux towards the surface equals $N$ at every depth there. The time integral of $C_I-C_I^*$ therefore rises with depth at the slope $N/D_I$, starting from $N/k_s$ at the surface. At $R_p$ it equals $N(R_p+L_s)/D_I$. By definition it also equals $C_I^*X$, hence
\begin{equation}
N=\frac{M X}{R_p+L_s}.
\label{eq:count}
\end{equation}
Inserting $M_{\mathrm{lo}}$ and the exposure claimed in Eq.~(\ref{eq:fault}) gives
\begin{equation}
\frac{N}{nQ}=\frac{M_{\mathrm{lo}}}{M_{\mathrm{hi}}}=0.0243\ \text{percent}.
\end{equation}
Nearly all of the excess would still be in the silicon. The attempt thus contradicts its own premise that the anneal was taken to completion.

\section*{The faulty line}

The fault is Eq.~(\ref{eq:fault}). Equal supplies $nQ$ mean equal numbers $N$ leaving, and by Eq.~(\ref{eq:count}) they fix the product $MX$, not $X$ itself. When $M$ falls on cooling, the exposure has to rise in inverse proportion before the same number of interstitials has left.

\section*{Mended derivation}

\subsection*{Part (a): exposure and extra $Dt$}

\textbf{Premises.} Interstitials leave through the surface at $x=0$ and nowhere else. No flux crosses a plane $x=L$ below the damage, and there is no recombination in the bulk. Clusters at $R_p$ may hold interstitials back and release them at any net rate $g(t)$ per area, provided that they dissolve completely:
\begin{equation}
\int_0^\infty g(t)\,dt=nQ .
\end{equation}
Vacancies stay at their equilibrium concentration. The dopant is fully mobile, $D^*$ does not depend on its concentration, and the dopant stores no interstitials.

\textbf{Transport.} The excess $c=C_I-C_I^*$ obeys
\begin{equation}
\frac{\partial c}{\partial t}=D_I\frac{\partial^2 c}{\partial x^2}+g(t)\,\delta(x-R_p),
\label{eq:diff}
\end{equation}
\begin{equation}
D_I\left.\frac{\partial c}{\partial x}\right|_{0}=k_s\,c(0,t),
\qquad
\left.\frac{\partial c}{\partial x}\right|_{L}=0 .
\end{equation}
The mobile excess is zero at the start, since the clusters hold all of it, and zero again at completion. Integrating Eq.~(\ref{eq:diff}) over time therefore removes its left side. With $\Theta(x)=\int_0^\infty c\,dt$,
\begin{equation}
D_I\Theta''(x)=-nQ\,\delta(x-R_p),\qquad
D_I\Theta'(0)=k_s\Theta(0),\qquad \Theta'(L)=0 .
\end{equation}
Below the damage $\Theta'=0$. Above it, the jump at $R_p$ gives $D_I\Theta'=nQ$. The surface condition then gives $\Theta(0)=nQ/k_s=nQL_s/D_I$, and integration from the surface yields
\begin{equation}
\Theta(x)=\frac{nQ}{D_I}\times
\begin{cases}
x+L_s, & 0\le x\le R_p,\\
R_p+L_s, & R_p\le x\le L.
\end{cases}
\end{equation}
Division by $C_I^*$ gives the exposure at the damage depth and everywhere below it:
\begin{equation}
X=\frac{nQ(R_p+L_s)}{D_I C_I^*}.
\label{eq:X}
\end{equation}
The release rate has entered through its time integral alone, so $X$ does not depend on the release kinetics.

\textbf{Check with a definite release law.} Let the clusters release at $g=nQ\,b\,e^{-bt}$. With the Laplace variable $p=D_Iq^2$, the transform of $c$ at $R_p$ is
\begin{equation}
\tilde c=\frac{nQ\,b}{b+D_Iq^2}\;
\frac{\left[\cosh qR_p+\dfrac{\sinh qR_p}{qL_s}\right]\cosh q(L-R_p)}
{D_I\left[q\sinh qL+\dfrac{\cosh qL}{L_s}\right]} .
\end{equation}
The limit $q\to0$ is the integral over all time. It equals $nQ(R_p+L_s)/D_I$, and both $b$ and $L$ have dropped out.

\textbf{Dopant.} With vacancies at equilibrium the dopant diffusivity is $D^*[f_IS+1-f_I]=D^*+f_ID^*(S-1)$. Its second term integrates to
\begin{equation}
A=f_I D^*X=\frac{f_I D^*\,nQ\,(R_p+L_s)}{D_I C_I^*}.
\label{eq:A}
\end{equation}

\subsection*{Part (b): the effect of temperature}

In Eq.~(\ref{eq:A}) the temperature enters through $D^*/M$, because $L_s$ is the same in both anneals. The Arrhenius laws give
\begin{equation}
\frac{A_{\mathrm{lo}}}{A_{\mathrm{hi}}}
=\exp\left[\frac{E_M-E_D}{k_B}\left(\frac1{T_{\mathrm{lo}}}-\frac1{T_{\mathrm{hi}}}\right)\right].
\label{eq:ratio}
\end{equation}
The second bracket is positive. Since $E_M>E_D$, the ratio exceeds 1. Cooling slows the dopant, but it lowers $M$ by a larger factor, and the exposure grows by that larger factor. The cooler anneal gives the larger extra $Dt$.

\subsection*{Part (c): numbers}

Equations (\ref{eq:X}) and (\ref{eq:A}) give, for the model parameters,

\begin{center}
\begin{tabular}{lcc}
 & $800\,^\circ$C & $1000\,^\circ$C\\
\hline
Exposure $X$ & $114$ h & $100$ s\\
Extra $Dt$, $A$ ($\mathrm{nm^2}$) & $1540$ & $142$\\
Length $2\sqrt{A}$ (nm) & $78.4$ & $23.9$
\end{tabular}
\end{center}

The ratio of the extra $Dt$ values is $10.8$, in agreement with Eq.~(\ref{eq:ratio}). The exposure is not the duration of the anneal: a mean excess supersaturation $\overline{S-1}$ reaches it in the time $X/\overline{S-1}$.

The total $Dt$ also contains the equilibrium part $D^*t$. For the hotter anneal of duration $t_{\mathrm{hi}}=60$~s,
\begin{equation}
D^*_{\mathrm{hi}}t_{\mathrm{hi}}+A_{\mathrm{hi}}=232\ \mathrm{nm^2}.
\end{equation}
The total of the cooler anneal is at least $A_{\mathrm{lo}}$, whatever its duration, because its equilibrium part is positive. It is therefore the larger total here. The same holds for every completed hotter anneal shorter than
\begin{equation}
t_\times=\frac{A_{\mathrm{lo}}-A_{\mathrm{hi}}}{D^*_{\mathrm{hi}}}=930\ \mathrm{s}.
\end{equation}
For a longer one, the ranking of the totals depends on the duration of the cooler anneal as well.

\section*{Size of the error}

The attempt gave $0.373\ \mathrm{nm^2}$ for the cooler anneal, where the model gives $1540\ \mathrm{nm^2}$. The missing factor is the ratio of the true exposures:
\begin{equation}
\frac{A_{\mathrm{lo}}}{A_{\mathrm{lo}}^{\mathrm{wrong}}}
=\frac{M_{\mathrm{hi}}}{M_{\mathrm{lo}}}
=\exp\left[\frac{E_M}{k_B}\left(\frac1{T_{\mathrm{lo}}}-\frac1{T_{\mathrm{hi}}}\right)\right]
=4120.
\end{equation}
In the length $2\sqrt A$ the error is the square root of this, a factor of $64.2$: the attempt predicts $1.22$~nm instead of $78.4$~nm. The order of the two anneals is reversed as well. In this model the extension annealed to completion at $800\,^\circ$C receives the larger extra $Dt$.